# Flux Dependence of Two-Hit Amorphization with Recovery of Singly Hit Regions: test program

```python
"""Two-hit amorphization with recovery of singly hit regions.

Result under test: for x = sigma*J*tau << 1 the amorphous fraction pa obeys
    dpa/dt = sigma^2 J^2 tau (1 - pa),
so the characteristic fluence is 1/(sigma^2 J tau), inverse in the flux J.
sigma: area damaged per ion (cm^2); J: ion flux (cm^-2 s^-1);
tau: lifetime of single-hit damage (s); k = sigma*J: hit rate of a point (1/s).
States are ordered: crystalline, singly hit, amorphous.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq


def generator(k, tau, direct=0.0, revert=0.0):
    """Rate matrix; direct = one-hit probability, revert = amorphous loss rate."""
    g = 1.0 / tau
    return np.array([[-k, g, revert],
                     [(1 - direct) * k, -(g + k), 0.0],
                     [direct * k, k, -revert]])


def populations(t, k, tau):
    return expm(generator(k, tau) * t)[:, 0]


def slow_rate(k, tau, direct=0.0):
    block = generator(k, tau, direct)[:2, :2]
    return -np.max(np.linalg.eigvals(block).real)


def mean_time(k, tau):
    block = generator(k, tau)[:2, :2]
    return np.linalg.solve(-block, np.array([1.0, 0.0])).sum()


def time_to_63_percent(k, tau):
    upper = 10 * (2 / k + 1 / (k**2 * tau))
    return brentq(lambda t: populations(t, k, tau)[:2].sum() - np.exp(-1),
                  0.0, upper, rtol=1e-10)


def survival_formula(t, k, tau):
    g = 1 / tau
    fast = (2 * k + g + np.sqrt(g * g + 4 * k * g)) / 2
    slow = k * k / fast
    return (fast * np.exp(-slow * t) - slow * np.exp(-fast * t)) / (fast - slow)


# ---------- example inputs (rough round model parameters) ----------
sigma_nm2 = 5.0
sigma = sigma_nm2 * 1e-14
tau = 0.010
J = 1.0e13
k = sigma * J
x = k * tau
low_rate = sigma**2 * J**2 * tau
phi_c = 1 / (sigma**2 * J * tau)

# ---------- exact solution against the matrix exponential ----------
for x_test in (0.005, 0.3, 5.0):
    for hits in (0.2, 2.0, 20.0):
        numeric = populations(hits, 1.0, x_test)[:2].sum()
        assert abs(numeric - survival_formula(hits, 1.0, x_test)) < 1e-9

# ---------- symbolic expansion of the slow decay rate ----------
y = sp.symbols("y", positive=True)
rate_symbol = sp.symbols("rate")
block = sp.Matrix([[-y, 1], [y, -(1 + y)]])
roots = sp.solve((block + rate_symbol * sp.eye(2)).det(), rate_symbol)
slow_root = min(roots, key=lambda r: float(r.subs(y, sp.Rational(1, 10))))
expansion = sp.series(slow_root, y, 0, 5).removeO()
assert sp.expand(expansion - (y**2 - 2 * y**3 + 5 * y**4)) == 0

# ---------- build-up of singly hit regions and conversion rate ----------
for multiple in (1.0, 5.0):
    p = populations(multiple * tau, k, tau)
    assert abs(p[1] / (x * (1 - np.exp(-multiple))) - 1) < 0.03
t_mid = 0.5 / low_rate
p_mid = populations(t_mid, k, tau)
step = 1.0
pa_slope = (populations(t_mid + step, k, tau)[2]
            - populations(t_mid - step, k, tau)[2]) / (2 * step)
rate_numeric = pa_slope / (1 - p_mid[2])
assert abs(rate_numeric / low_rate - 1) < 3 * x
assert abs(p_mid[1] / p_mid[0] / x - 1) < 3 * x

# ---------- largest error of the simple exponential ----------
times = np.linspace(0, 6 / low_rate, 20001)
max_error = np.max(np.abs(survival_formula(times, k, tau)
                          - np.exp(-low_rate * times)))
assert abs(max_error / (2 * x / np.e) - 1) < 0.05

# ---------- mean fluence by quadrature of the survival ----------
x_test = 0.3
mean_quad = quad(lambda t: populations(t, 1.0, x_test)[:2].sum(),
                 0, 200, limit=200)[0]
assert abs(mean_quad - (2 + 1 / x_test)) < 1e-6

# ---------- random overlapping discs, each with its own lifetime ----------
rng = np.random.default_rng(7)
x_disc, hits_disc, area = 0.2, 8.0, 1500.0   # disc area = 1, hit rate = 1
side = np.sqrt(area)
probes = rng.random((3000, 2)) * side
healed_at = np.full(3000, -1.0)
amorphous = np.zeros(3000, dtype=bool)
for t in np.sort(rng.random(rng.poisson(hits_disc * area)) * hits_disc):
    gap = np.abs(probes - rng.random(2) * side)
    gap = np.minimum(gap, side - gap)
    hit = (gap**2).sum(axis=1) < 1 / np.pi
    damaged = healed_at > t
    amorphous |= hit & damaged
    healed_at[hit & ~damaged] = t + rng.exponential(x_disc)
disc_fraction = amorphous.mean()
disc_formula = 1 - survival_formula(hits_disc, 1.0, x_disc)
# statistical error is about 0.015 for 1500 disc areas
assert abs(disc_fraction - disc_formula) < 0.05

# ---------- flux dependence ----------
table = []
for flux in (1e12, 1e13, 1e14, 1e15, 1e16):
    kk = sigma * flux
    xx = kk * tau
    phi_63 = flux * time_to_63_percent(kk, tau)
    phi_mean = flux * mean_time(kk, tau)
    assert abs(phi_mean / (2 / sigma + 1 / (sigma**2 * flux * tau)) - 1) < 1e-7
    h = 1e-3
    up = flux * np.exp(h) * mean_time(kk * np.exp(h), tau)
    down = flux * np.exp(-h) * mean_time(kk * np.exp(-h), tau)
    exponent = np.log(up / down) / (2 * h)
    assert abs(exponent + 1 / (1 + 2 * xx)) < 1e-5
    if xx < 0.01:
        assert abs(phi_63 * sigma**2 * flux * tau - 1) < 3 * xx
    table.append((flux, xx, 1 / (sigma**2 * flux * tau),
                  phi_63, phi_mean, exponent))
two_hit_root = brentq(lambda u: (1 + u) * np.exp(-u) - np.exp(-1), 0.1, 10)
assert abs(time_to_63_percent(1.0, 1e6) - two_hit_root) < 1e-4

# ---------- neglected effect: direct amorphization by one ion ----------
direct = 2e-4
for f in (direct, 5e-3):
    assert abs(slow_rate(k, tau, f) / (k * (f + x)) - 1) < 0.02
direct_ratio = slow_rate(k, tau) / slow_rate(k, tau, direct)
flux_direct = direct / (sigma * tau)

# ---------- neglected effect: reversion of amorphous regions ----------
revert_life = 1e4
full = generator(k, tau, revert=1 / revert_life)
system = np.vstack([full, np.ones(3)])
steady = np.linalg.lstsq(system, np.array([0, 0, 0, 1.0]), rcond=None)[0]
assert abs(steady[2] - 1 / (1 + mean_time(k, tau) / revert_life)) < 1e-8

# ---------- neglected effect: beam heating shortens the lifetime ----------
energy_keV, chuck_T, barrier, conductance = 100.0, 350.0, 0.4, 0.020
kB = const.k / const.e
power = J * energy_keV * 1e3 * const.e
heating = power / conductance


def heated_fluence(flux):
    temperature = chuck_T + heating * flux / J
    life = tau * np.exp(barrier / kB * (1 / temperature - 1 / chuck_T))
    return flux / slow_rate(sigma * flux, life), life


heated_phi, heated_tau = heated_fluence(J)
heated_exponent = np.log(heated_fluence(J * 1.001)[0]
                         / heated_fluence(J / 1.001)[0]) / (2 * np.log(1.001))
predicted = -1 + barrier * heating / (kB * (chuck_T + heating)**2)
assert abs(heated_exponent - predicted) < 0.02
heating_ratio = heated_phi / (J / slow_rate(k, tau))

# ---------- neglected effect: scanned beam of the same mean flux ----------
duty = 0.1


def scan_formula(period):
    on, off = duty * period, (1 - duty) * period
    loss = (1 - np.exp(-on / tau)) * (1 - np.exp(-off / tau))
    return (1 - tau / on * loss / (1 - np.exp(-period / tau))) / duty


def scan_exact(period, mean_k):
    beam_on = expm(generator(mean_k / duty, tau)[:2, :2] * duty * period)
    beam_off = expm(generator(0.0, tau)[:2, :2] * (1 - duty) * period)
    largest = np.max(np.linalg.eigvals(beam_off @ beam_on).real)
    return -np.log(largest) / period / slow_rate(mean_k, tau)


fast_period, slow_period = 1e-3, 1.0
for period in (fast_period, 0.03, slow_period):
    assert abs(scan_exact(period, k / 100) / scan_formula(period) - 1) < 0.005

# ---------- neglected effect: sputter erosion ----------
sputter_yield, atom_density = 1.0, 5.0e22
eroded_nm = sputter_yield * phi_c / atom_density * 1e7

print(f"damaged area per ion sigma = {sigma_nm2:.1f} nm2")
print(f"single-hit lifetime tau = {tau*1e3:.1f} ms")
print(f"ion flux J = {J:.2e} cm^-2 s^-1")
print(f"current density for singly charged ions = {J*const.e*1e6:.3f} uA/cm2")
print(f"hit rate k = {k:.4f} 1/s")
print(f"small parameter x = {x:.5f}")
print(f"low-flux conversion rate = {low_rate:.4e} 1/s")
print(f"conversion rate from balance equations = {rate_numeric:.4e} 1/s")
print(f"p1/p0 from balance equations = {p_mid[1]/p_mid[0]:.5f}")
print(f"characteristic fluence, low-flux law = {phi_c:.3e} cm^-2")
print(f"characteristic fluence in ions per nm2 = {phi_c*1e-14:.2f}")
print(f"characteristic time = {1/low_rate:.1f} s")
print(f"exact mean amorphization time = {mean_time(k, tau):.1f} s")
print(f"largest error of simple exponential = {max_error:.5f}")
print(f"estimate 2x/e of that error = {2*x/np.e:.5f}")
print("flux table: J, x, low-flux law, exact 63% fluence, mean, exponent")
print("  (J in cm^-2 s^-1, fluences in cm^-2, exponent of mean fluence)")
for row in table:
    print("  {:.0e} {:.4f} {:.3e} {:.3e} {:.3e} {:.4f}".format(*row))
print(f"high-flux root u = sigma*fluence = {two_hit_root:.4f}")
print(f"high-flux 63% fluence = {two_hit_root/sigma:.3e} cm^-2")
print(f"disc test: x = {x_disc}, mean hits per point = {hits_disc}")
print(f"disc test amorphous fraction, simulated = {disc_fraction:.3f}")
print(f"disc test amorphous fraction, exact formula = {disc_formula:.3f}")
print(f"disc test, low-flux law = {1-np.exp(-x_disc*hits_disc):.3f}")
print(f"direct amorphization probability (chosen) = {direct:.1e}")
print(f"fluence factor from direct amorphization = {direct_ratio:.3f}")
print(f"flux where direct and two-hit rates match = {flux_direct:.1e} cm^-2 s^-1")
print(f"amorphous reversion lifetime (chosen) = {revert_life:.0f} s")
print(f"final amorphous fraction with reversion = {steady[2]:.3f}")
print(f"ion energy = {energy_keV:.0f} keV, chuck temperature = {chuck_T:.0f} K")
print(f"effective recovery barrier (rough) = {barrier:.2f} eV")
print(f"chuck conductance (rough) = {conductance*1e3:.0f} mW/(cm2 K)")
print(f"beam power density = {power:.4f} W/cm2")
print(f"beam heating = {heating:.2f} K")
print(f"lifetime with heating = {heated_tau*1e3:.2f} ms")
print(f"fluence factor from heating = {heating_ratio:.3f}")
print(f"flux exponent with heating: {heated_exponent:.3f}, estimate {predicted:.3f}")
print(f"scan duty (chosen) = {duty:.2f}")
for name, period in (("fast", fast_period), ("slow", slow_period)):
    print(f"{name} scan, period {period*1e3:.0f} ms: rate factor "
          f"{scan_exact(period, k):.3f}, low-flux formula {scan_formula(period):.3f}")
print(f"sputter yield (rough) = {sputter_yield:.1f} atoms per ion")
print(f"silicon atom density (rounded) = {atom_density:.1e} cm^-3")
print(f"depth eroded at characteristic fluence = {eroded_nm:.2f} nm")
print("success")
```

It prints:

```
damaged area per ion sigma = 5.0 nm2
single-hit lifetime tau = 10.0 ms
ion flux J = 1.00e+13 cm^-2 s^-1
current density for singly charged ions = 1.602 uA/cm2
hit rate k = 0.5000 1/s
small parameter x = 0.00500
low-flux conversion rate = 2.5000e-03 1/s
conversion rate from balance equations = 2.4753e-03 1/s
p1/p0 from balance equations = 0.00498
characteristic fluence, low-flux law = 4.000e+15 cm^-2
characteristic fluence in ions per nm2 = 40.00
characteristic time = 400.0 s
exact mean amorphization time = 404.0 s
largest error of simple exponential = 0.00366
estimate 2x/e of that error = 0.00368
flux table: J, x, low-flux law, exact 63% fluence, mean, exponent
  (J in cm^-2 s^-1, fluences in cm^-2, exponent of mean fluence)
  1e+12 0.0005 4.000e+16 4.004e+16 4.004e+16 -0.9990
  1e+13 0.0050 4.000e+15 4.040e+15 4.040e+15 -0.9901
  1e+14 0.0500 4.000e+14 4.400e+14 4.400e+14 -0.9091
  1e+15 0.5000 4.000e+13 8.020e+13 8.000e+13 -0.5000
  1e+16 5.0000 4.000e+12 4.611e+13 4.400e+13 -0.0909
high-flux root u = sigma*fluence = 2.1462
high-flux 63% fluence = 4.292e+13 cm^-2
disc test: x = 0.2, mean hits per point = 8.0
disc test amorphous fraction, simulated = 0.680
disc test amorphous fraction, exact formula = 0.682
disc test, low-flux law = 0.798
direct amorphization probability (chosen) = 2.0e-04
fluence factor from direct amorphization = 0.962
flux where direct and two-hit rates match = 4.0e+11 cm^-2 s^-1
amorphous reversion lifetime (chosen) = 10000 s
final amorphous fraction with reversion = 0.961
ion energy = 100 keV, chuck temperature = 350 K
effective recovery barrier (rough) = 0.40 eV
chuck conductance (rough) = 20 mW/(cm2 K)
beam power density = 0.1602 W/cm2
beam heating = 8.01 K
lifetime with heating = 7.43 ms
fluence factor from heating = 1.342
flux exponent with heating: -0.705, estimate -0.710
scan duty (chosen) = 0.10
fast scan, period 1 ms: rate factor 1.001, low-flux formula 1.001
slow scan, period 1000 ms: rate factor 8.362, low-flux formula 9.000
sputter yield (rough) = 1.0 atoms per ion
silicon atom density (rounded) = 5.0e+22 cm^-3
depth eroded at characteristic fluence = 0.80 nm
success
```
